**Phonon budget of a 1 V drop in silicon**

An electron with start energy E_start that gains DROP = 1 eV and loses energy only to optical phonons of energy Q = 62 meV gives up floor((E_start + DROP)/Q) phonons net, which is 16 for a start at rest. "Net" means emissions minus absorptions, and the electron counts as cooled when its kinetic energy in the drain is below Q. The program follows 800 electrons in each of three Monte Carlo runs and asserts this count, and the matching final energy, for every electron. It also asserts the emission and absorption weights N + 1 and N against a numerically solved oscillator, where N is the mean phonon occupation. Further assertions compare the ladder formulas with linear equations, the mixed-phonon estimate with a recursion, and the electron density behind the Fermi energy with a direct count of states. The output shows mean net counts of 16.26 to 16.30 in the three runs, against 16.28 from the thermal formula. The mean energy on reaching the drain ranges from 0.51 to 0.96 eV, so the field and the scattering decide where the energy is lost. The last lines size the effects of softer phonons, a filled drain, energy transfer to other electrons, and access to the gap energy.

## Numerical verification

```python
"""Phonon budget of an electron that falls through 1 V in silicon.

Result under test: if only optical phonons of energy Q take up energy, then
    emissions - absorptions = floor((E_start + DROP) / Q)
once the electron has cooled below Q.  A start at rest gives 16 for Q = 62 meV.
DROP: energy gained (eV); Q: phonon energy (eV); KT: thermal energy (eV);
occupation: mean phonon number N; energies are counted from the band edge.
Monte Carlo units: eV, nm, fs.  The band is parabolic and isotropic.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import gammaincc, gammaincinv

DROP = 1.0
Q = 0.062
TEMPERATURE = 300.0
GAP = 1.12                      # rough silicon gap, eV
K_EV = const.k / const.e
KT = K_EV * TEMPERATURE
M0 = const.m_e / const.e * 1e12  # electron mass in eV fs^2 / nm^2


def occupation(temperature):
    return 1.0 / math.expm1(Q / (K_EV * temperature))


N = occupation(TEMPERATURE)
ratio = DROP / Q
whole = math.floor(ratio)
remainder = DROP - whole * Q

# Emission and absorption weights from a numerically solved oscillator.
grid = np.linspace(-10, 10, 2001)
h = grid[1] - grid[0]
levels, states = eigh_tridiagonal(
    1 / h**2 + grid**2 / 2, np.full(grid.size - 1, -0.5 / h**2),
    select="i", select_range=(0, 13))
x_matrix = states.T @ (grid[:, None] * states)
boltzmann = np.exp(-(levels - levels[0]) * Q / KT)
boltzmann /= boltzmann.sum()
emit_weight = sum(boltzmann[n] * 2 * x_matrix[n + 1, n]**2 for n in range(13))
absorb_weight = sum(boltzmann[n] * 2 * x_matrix[n - 1, n]**2
                    for n in range(1, 14))
assert abs(emit_weight / (N + 1) - 1) < 1e-3   # finite-difference error
assert abs(absorb_weight / N - 1) < 1e-3


def ladder(start, dos_power, top, temperature=TEMPERATURE):
    """Mean emissions before cooling below Q, and chance to reach top first."""
    occ = occupation(temperature)
    first = math.floor(start / Q)
    rest = start - first * Q
    count = math.ceil((top - rest) / Q) - 1
    energy = rest + Q * np.arange(1, count + 1)
    emit = (occ + 1) * np.maximum(energy - Q, 0.0)**dos_power
    absorb = occ * (energy + Q)**dos_power
    p_emit = emit / (emit + absorb)
    p_absorb = 1 - p_emit
    system = (np.eye(count) - np.diag(p_emit[1:], -1)
              - np.diag(p_absorb[:-1], 1))
    escape = np.zeros(count)
    escape[-1] = p_absorb[-1]
    emissions = np.linalg.solve(system, p_emit)[first - 1]
    return emissions, np.linalg.solve(system, escape)[first - 1]


FAR = 4.0   # top of ladder so high that it is practically never reached
flat_emissions = ladder(DROP, 0.0, FAR)[0]
assert abs(flat_emissions - whole * (N + 1)) < 1e-6
band_emissions = ladder(DROP, 0.5, FAR)[0]
band_emissions_400 = ladder(DROP, 0.5, FAR, 400.0)[0]
assert band_emissions_400 > band_emissions > whole

# Chance to climb to the gap energy after an abrupt, loss-free drop.
climbs = math.ceil((GAP - DROP) / Q)
flat_climb = ladder(DROP, 0.0, GAP)[1]
assert abs(flat_climb / math.exp(-climbs * Q / KT) - 1) < 1e-6
band_climb = ladder(DROP, 0.5, GAP)[1]
thermal_energies = KT * gammaincinv(1.5, (np.arange(400) + 0.5) / 400)
gap_access = np.mean([1.0 if DROP + e >= GAP else ladder(DROP + e, 0.5, GAP)[1]
                      for e in thermal_energies])

# Mean net count for a Maxwell-Boltzmann start, from tail probabilities.
thermal_net = whole + sum(gammaincc(1.5, (j * Q - DROP) / KT)
                          for j in range(whole + 1, whole + 30))


def drop_and_cool(field, mass_ratio, rate_at_1ev, electrons, seed):
    """Follow electrons through a uniform field (MV/cm), then a flat drain."""
    rng = random.Random(seed)
    mass = mass_ratio * M0
    force = 0.1 * field                      # 1 MV/cm = 0.1 V/nm
    accel = force / mass
    length = DROP / force
    strength = rate_at_1ev / ((N + 1) * math.sqrt(1.0 - Q))
    ceiling = 1.8 * rate_at_1ev              # includes fictitious collisions
    records = []
    for _ in range(electrons):
        start = rng.gammavariate(1.5, KT)
        speed = math.sqrt(2 * start / mass)
        cosine = rng.uniform(-1, 1)
        vx, side2 = speed * cosine, speed**2 * (1 - cosine**2)
        x, emitted, absorbed = 0.0, 0, 0
        in_field, arrival, net_before, peak = True, 0.0, 0, start
        while True:
            if in_field:
                flight = rng.expovariate(ceiling)
                crossing = (-vx + math.sqrt(vx**2 + 2 * accel * (length - x))
                            ) / accel
                if crossing <= flight:
                    vx += accel * crossing
                    in_field = False
                    arrival = 0.5 * mass * (vx**2 + side2)
                    net_before = emitted - absorbed
                    peak = max(peak, arrival)
                    continue
                x += vx * flight + 0.5 * accel * flight**2
                vx += accel * flight
            energy = 0.5 * mass * (vx**2 + side2)
            peak = max(peak, energy)
            if not in_field and energy < Q:
                break
            emit = strength * (N + 1) * math.sqrt(max(energy - Q, 0.0))
            absorb = strength * N * math.sqrt(energy + Q)
            assert emit + absorb < ceiling
            draw = rng.random() * ceiling
            if draw < emit:
                energy -= Q
                emitted += 1
            elif draw < emit + absorb:
                energy += Q
                absorbed += 1
            else:
                continue
            speed = math.sqrt(2 * energy / mass)
            cosine = rng.uniform(-1, 1)
            vx, side2 = speed * cosine, speed**2 * (1 - cosine**2)
        net = emitted - absorbed
        assert net == math.floor((start + DROP) / Q)
        assert abs(energy - (start + DROP - net * Q)) < 1e-8
        records.append((emitted, absorbed, net, arrival, net_before,
                        float(peak >= GAP), energy))
    return np.mean(records, axis=0)


cases = [("A", 0.1, 0.32, 0.05), ("B", 0.5, 0.32, 0.05),
         ("C", 0.5, 0.26, 0.10)]
runs = [drop_and_cool(f, m, r, 800, 11 + i)
        for i, (_, f, m, r) in enumerate(cases)]
for run in runs:
    assert abs(run[2] - thermal_net) < 0.09   # over four standard errors
assert runs[1][3] > runs[0][3]                # higher field: hotter arrival

# A share of the emissions goes to a second, softer phonon (integers in meV).
SOFT, OPTICAL_SHARE = 19, 0.8
hard, total = round(1000 * Q), round(1000 * DROP)
mean_quantum = OPTICAL_SHARE * hard + (1 - OPTICAL_SHARE) * SOFT
mixed_formula = OPTICAL_SHARE * total / mean_quantum
expected = np.zeros(total + 1)
for e in range(hard, total + 1):
    expected[e] = (OPTICAL_SHARE * (1 + expected[e - hard])
                   + (1 - OPTICAL_SHARE) * expected[e - SOFT])
mixed_exact = expected[total]
# The unspent remainder is below one hard quantum, which bounds the difference.
assert 0 <= mixed_formula - mixed_exact < OPTICAL_SHARE * hard / mean_quantum

# Fermi energy of a heavily doped drain: six valleys, two spins.
density = 1e26                               # per m^3, equal to 1e20 per cm^3
k_fermi = (3 * math.pi**2 * density / 6)**(1 / 3)
fermi = const.hbar**2 * k_fermi**2 / (2 * 0.32 * const.m_e) / const.e
radius = 25.0                                # sphere radius in lattice steps
box = 2 * math.pi * radius / k_fermi
axis = np.arange(-26, 27)
square = (axis[:, None, None]**2 + axis[None, :, None]**2
          + axis[None, None, :]**2)
counted_density = 12 * np.count_nonzero(square <= radius**2) / box**3
assert abs(counted_density / density - 1) < 0.01   # surface of lattice sphere

print(f"Energy gained: {DROP:.3f} eV; phonon energy: {1000*Q:.1f} meV")
print(f"Ratio gained energy / phonon energy: {ratio:.2f}")
print(f"Net whole phonons, start at rest: {whole}")
print(f"Energy in these phonons: {whole*Q:.3f} eV")
print(f"Energy left over: {1000*remainder:.1f} meV")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {1000*KT:.2f} meV")
print(f"Mean thermal start energy 3kT/2: {1500*KT:.1f} meV")
print(f"Phonon occupation N at 300 K: {N:.4f}; at 400 K: {occupation(400):.4f}")
print(f"Oscillator check, emission weight: {emit_weight:.4f}")
print(f"Oscillator check, absorption weight: {absorb_weight:.4f}")
print(f"Mean net phonons, thermal start (formula): {thermal_net:.2f}")
print("Cooling from 1 eV after an abrupt drop, start at rest:")
print(f"  emissions, constant density of states, 300 K: {flat_emissions:.2f}")
print(f"  absorptions, same case: {flat_emissions-whole:.2f}")
print(f"  emissions, parabolic band, 300 K: {band_emissions:.2f}")
print(f"  absorptions, parabolic band, 300 K: {band_emissions-whole:.2f}")
print(f"  emissions, parabolic band, 400 K: {band_emissions_400:.2f}")
print("Monte Carlo, 800 electrons per run, thermal start, 300 K:")
for (name, field, mass, rate), run in zip(cases, runs):
    print(f" Run {name}: field {field:.1f} MV/cm, length {10/field*DROP:.0f} nm,"
          f" mass {mass:.2f} m_e, rate at 1 eV {rate:.2f} per fs")
    print(f"  mean emissions {run[0]:.1f}, absorptions {run[1]:.1f},"
          f" net {run[2]:.2f}")
    print(f"  mean energy on reaching drain: {run[3]:.3f} eV")
    print(f"  net phonons before drain {run[4]:.2f},"
          f" inside drain {run[2]-run[4]:.2f}")
    print(f"  mean final energy: {1000*run[6]:.1f} meV")
    print(f"  electrons ever above the gap energy: {100*run[5]:.2f} %")
print("Sizes of neglected effects:")
print(f"  ratio for 60 meV: {DROP/0.060:.2f}; for 64 meV: {DROP/0.064:.2f}")
print(f"  soft phonon {SOFT} meV, share of emissions {1-OPTICAL_SHARE:.1f}")
print(f"  mean phonon energy of the mix: {mean_quantum:.1f} meV")
print(f"  optical phonons with the mix, formula: {mixed_formula:.2f}")
print(f"  optical phonons with the mix, recursion: {mixed_exact:.2f}")
print(f"  all phonons with the mix, formula: {total/mean_quantum:.2f}")
print(f"  drain density: {density/1e6:.1e} per cm^3; E_F: {1000*fermi:.1f} meV")
print(f"  ratio E_F / phonon energy: {fermi/Q:.2f}")
print(f"  phonons lost per 0.1 eV given to other electrons: {0.1/Q:.2f}")
print(f"  gap energy (rough): {GAP:.2f} eV; rungs to climb: {climbs}")
print(f"  chance to climb, constant density of states: {100*flat_climb:.2f} %")
print(f"  chance to climb, parabolic band: {100*band_climb:.2f} %")
print(f"  same with thermal start, abrupt drop: {100*gap_access:.1f} %")
print("verified")
```

Output:

```
Energy gained: 1.000 eV; phonon energy: 62.0 meV
Ratio gained energy / phonon energy: 16.13
Net whole phonons, start at rest: 16
Energy in these phonons: 0.992 eV
Energy left over: 8.0 meV
Temperature: 300 K; kT: 25.85 meV
Mean thermal start energy 3kT/2: 38.8 meV
Phonon occupation N at 300 K: 0.1000; at 400 K: 0.1983
Oscillator check, emission weight: 1.0999
Oscillator check, absorption weight: 0.1000
Mean net phonons, thermal start (formula): 16.28
Cooling from 1 eV after an abrupt drop, start at rest:
  emissions, constant density of states, 300 K: 17.60
  absorptions, same case: 1.60
  emissions, parabolic band, 300 K: 18.23
  absorptions, parabolic band, 300 K: 2.23
  emissions, parabolic band, 400 K: 20.53
Monte Carlo, 800 electrons per run, thermal start, 300 K:
 Run A: field 0.1 MV/cm, length 100 nm, mass 0.32 m_e, rate at 1 eV 0.05 per fs
  mean emissions 18.9, absorptions 2.6, net 16.26
  mean energy on reaching drain: 0.513 eV
  net phonons before drain 8.47, inside drain 7.79
  mean final energy: 29.7 meV
  electrons ever above the gap energy: 0.25 %
 Run B: field 0.5 MV/cm, length 20 nm, mass 0.32 m_e, rate at 1 eV 0.05 per fs
  mean emissions 18.4, absorptions 2.1, net 16.30
  mean energy on reaching drain: 0.961 eV
  net phonons before drain 1.27, inside drain 15.04
  mean final energy: 28.5 meV
  electrons ever above the gap energy: 3.00 %
 Run C: field 0.5 MV/cm, length 20 nm, mass 0.26 m_e, rate at 1 eV 0.10 per fs
  mean emissions 18.5, absorptions 2.2, net 16.27
  mean energy on reaching drain: 0.868 eV
  net phonons before drain 2.75, inside drain 13.51
  mean final energy: 30.0 meV
  electrons ever above the gap energy: 0.50 %
Sizes of neglected effects:
  ratio for 60 meV: 16.67; for 64 meV: 15.62
  soft phonon 19 meV, share of emissions 0.2
  mean phonon energy of the mix: 53.4 meV
  optical phonons with the mix, formula: 14.98
  optical phonons with the mix, recursion: 14.44
  all phonons with the mix, formula: 18.73
  drain density: 1.0e+20 per cm^3; E_F: 74.4 meV
  ratio E_F / phonon energy: 1.20
  phonons lost per 0.1 eV given to other electrons: 1.61
  gap energy (rough): 1.12 eV; rungs to climb: 2
  chance to climb, constant density of states: 0.83 %
  chance to climb, parabolic band: 0.93 %
  same with thermal start, abrupt drop: 5.0 %
verified
```
